Counting p electrons and vacancies in rocksalt Ge–Sb–Te alloys

**Problem**

The alloys (GeTe)m(Sb2Te3)n are used in phase-change memory. Here m and n are non-negative integers, not both zero. Place such an alloy on a rocksalt lattice, which has two equally large sets of sites. Tellurium fills every site of one set, the anion sites. Germanium, antimony and vacancies share the other set, the cation sites.

(a) What fraction x of the cation sites is vacant?

(b) Let the valence electrons first fill the outermost s shell of every atom. How many electrons per tellurium remain for the p shells?

(c) At a fixed Ge:Sb ratio and with all anion sites filled, could another vacancy fraction give the same number?

(d) What does the number in (b) imply for a gap between filled and empty states?

(e) Apply the results to Ge2Sb2Te5, and estimate how far a film with 10²⁰ holes per cm³ departs from the ideal count.

The free atoms have the valence shells Ge s²p², Sb s²p³ and Te s²p⁴. Energies are in eV and densities in cm⁻³, the usual units for these materials.

**A tempting solution**

One formula unit contains m Ge, 2n Sb and m + 3n Te. There are as many cation sites as Te atoms, so m + 3n cation sites hold m + 2n atoms. The vacant fraction is

x = [(m + 3n) − (m + 2n)]/(m + 3n) = n/(m + 3n).

The valence electrons number 4 per Ge, 5 per Sb and 6 per Te:

N_val = 4m + 5(2n) + 6(m + 3n) = 10m + 28n.

The lattice has 2(m + 3n) sites. Each site has an s shell holding two electrons, so the s shells take 4(m + 3n) = 4m + 12n. What remains is

N_p = (10m + 28n) − (4m + 12n) = 6m + 16n.

Per tellurium this is

N_p/N_Te = (6m + 16n)/(m + 3n).

For GeTe (n = 0) the result is 6, a filled p shell on each Te. For Ge2Sb2Te5 (m = 2, n = 1) it is 28/5 = 5.6. The alloy would lack 0.4 electron per Te and would be a p-type conductor. Since crystalline Ge2Sb2Te5 does conduct by holes, the answer seems to be confirmed.

**Where it fails**

The vacancy fraction and the total N_val are right. The fault is in the sentence "each site has an s shell". Orbitals belong to atoms. An empty site brings no electrons, and it brings no s shell to be filled either. The solution set aside two electrons for each vacancy, and those electrons are in fact available to the p shells.

The size of the error confirms this diagnosis. Write the wrong result as

(6m + 16n)/(m + 3n) = [6(m + 3n) − 2n]/(m + 3n) = 6 − 2x.

The deficit is 2x per Te. Because there is one cation site per Te, x is also the number of vacancies per Te, so the deficit is two electrons per vacancy.

The check on GeTe could not reveal this, since GeTe has no vacancies in the ideal structure. The other end of the series does reveal it. Two Sb atoms and three Te atoms have 2·3 + 3·4 = 18 p electrons, which is 6 per Te, whereas the wrong formula gives 16/3.

The agreement with p-type conduction was no confirmation either. With a cubic lattice constant of roughly 0.60 nm and four Te atoms per cubic cell, the Te density is

4/(0.60 × 10⁻⁷ cm)³ = 1.85 × 10²² cm⁻³.

A deficit of 0.4 per Te would mean 7.4 × 10²¹ holes per cm³. That is 74 times the density given in part (e). The sign of the carriers was right, but their number was not.

**Right solution: the count**

(a) The fraction found above stands:

x = n/(m + 3n).

It refers to cation sites. As a fraction of all lattice sites it would be half as large. It runs from 0 for GeTe to 1/3 for Sb2Te3.

(b) There are m + 2n cations and m + 3n Te atoms, hence 2m + 5n atoms in all. Their s shells take

N_s = 2(2m + 5n) = 4m + 10n

electrons. Subtracting these from the total gives

N_p = (10m + 28n) − (4m + 10n) = 6m + 18n = 6(m + 3n).

Since N_Te = m + 3n is never zero,

N_p/N_Te = 6

for every composition in the series. Adding up the atomic p electrons directly gives the same sum: 2m + 3(2n) + 4(m + 3n) = 6m + 18n. Explicit atom lists for all 168 allowed pairs (m, n) with m and n from 0 to 12 also gave six.

A replacement rule shows why the composition drops out. Start from m + 3n units of GeTe, where each Ge supplies two p electrons and each Te four. Now replace 3n Ge atoms by 2n Sb atoms and leave n sites empty. The atoms removed had 3n·2 = 6n p electrons, and the atoms inserted have 2n·3 = 6n. The electron count and the Te count are both unchanged, and the composition has become m Ge, 2n Sb and m + 3n Te. The vacancy is what lets three divalent atoms be exchanged for two trivalent ones on a lattice with a fixed number of sites.

The lattice enters this argument in a limited way. Six p electrons per Te follows from the chemical formula alone. The rocksalt lattice, with Te filling one set of sites, turns the shortage of cations into a definite fraction of vacancies. It also allows a second reading: there are 2(m + 3n) sites, so there are three p electrons per lattice site, with vacancies counted as sites. Per atom the number is 6(m + 3n)/(2m + 5n), which exceeds three as soon as n > 0.

"Six per Te" assigns electrons to filled shells. It does not say that six p electrons sit on each Te atom as in an ion Te²⁻. In the crystal the filled states are shared between Te and its neighbours.

**Right solution: no other fraction**

(c) Keep the Ge:Sb ratio at m:2n and let the vacant fraction x vary. The average number of p electrons per cation is

p̄ = (2m + 6n)/(m + 2n).

There are 1 − x cations per Te, so

N_p/N_Te = 4 + (1 − x)p̄.

Since p̄ is positive, this falls steadily as x grows, and it can equal six at one value of x at most. Setting it equal to six gives (1 − x)p̄ = 2, or

1 − x = 2(m + 2n)/(2m + 6n) = (m + 2n)/(m + 3n),

and therefore

x = 1 − (m + 2n)/(m + 3n) = n/(m + 3n).

The fixed ratio is a real condition. If it is released, a change in the number of vacancies can be compensated by a change in the proportion of Ge to Sb, which is what happens along the series itself.

**Right solution: what six means for a gap**

(d) An electron count does not by itself produce a gap. It must meet a matching number of states, separated in energy from the rest. A simple model shows when this happens.

Give each atom three p orbitals, and treat all orbitals in the crystal as orthogonal to one another. All Te orbitals have the energy e_Te, and every cation orbital has an energy of at least e_c, with e_c > e_Te. Let electrons hop only between Te atoms and cations. Let N_cat be the number of cations, so that the model has D = 3N_Te + 3N_cat spatial states. Each holds two electrons.

Take any normalized state built from Te orbitals alone. No hopping connects two Te atoms, so its mean energy is e_Te. Suppose that fewer than 3N_Te energy eigenstates lay at or below e_Te. Then more than D − 3N_Te = 3N_cat eigenstates would lie above it. The space spanned by these, together with the space of Te orbitals, would have dimensions adding up to more than D. Two such spaces must share a nonzero state. Its mean energy would be e_Te, because it is made of Te orbitals, and also greater than e_Te, because it is made of eigenstates above e_Te. This is a contradiction, so at least 3N_Te eigenstates lie at or below e_Te.

The same argument works from above. A normalized state built from cation orbitals has a mean energy of at least e_c, since no hopping connects two cations. If fewer than 3N_cat eigenstates lay at or above e_c, more than 3N_Te would lie below it. Their space would share a state with the cation space, with a mean energy both below e_c and not below e_c. So at least 3N_cat eigenstates lie at or above e_c.

The two groups do not overlap, because e_Te < e_c, and their minimum sizes already add up to D. The lower group therefore has exactly 3N_Te states and holds 6N_Te electrons. This is the number found in (b), so the lower group is full, the upper group is empty, and

gap ≥ e_c − e_Te.

The positions of the vacancies were never used. In this model the gap survives any random arrangement of Ge, Sb and vacancies on the cation sites.

Vacancies also fix the top of the lower group. A combination of Te orbitals is an eigenstate with energy e_Te if its hopping amplitude onto every cation orbital vanishes. That is 3N_cat linear conditions on 3N_Te coefficients, so at least 3(N_Te − N_cat) independent solutions exist, three for each vacancy. They are nonbonding Te states. When vacancies are present, the highest filled level thus lies at e_Te itself.

The proof does not apply if a cation level falls to e_Te or below, or if electrons also hop between two Te atoms or between two cations. Then the gap may shrink or close, although the count in (b) remains true.

**Ge2Sb2Te5 in numbers**

(e) With m = 2 and n = 1,

x = 1/(2 + 3) = 1/5,

so one cation site in five is empty. The p electrons per formula unit number 2·2 + 2·3 + 5·4 = 30, or 30/5 = 6 per Te.

To follow the states as well as the electrons, take a periodic cell of 160 lattice sites with 32 Ge, 32 Sb, 80 Te and 16 vacancies, the cation sites being occupied at random. Its p electrons number

32·2 + 32·3 + 80·4 = 64 + 96 + 320 = 480,

which is 480/80 = 6 per Te, 480/160 = 3 per site and 480/144 = 3.33 per atom. The faulty count would have reserved another 2·16 = 32 electrons for s shells on empty sites, leaving 448/80 = 5.6.

The orbital energies come from spherical, spin-restricted atoms in the local density approximation (LDA). The s levels are −11.44 eV for Ge, −13.16 eV for Sb and −15.45 eV for Te. The p levels are −3.92, −4.97 and −6.10 eV in the same order. These are orbital energies of an approximate theory, not measured ionization energies. A larger basis set lowers both Ge levels by about 0.14 eV, but it shifts the Sb and Te levels by only about 0.01 eV and leaves the bound given below at 1.12 eV. They support two assumptions. First, every s level lies below every p level, even when different atoms are compared: the highest s level, that of Ge, is 5.34 eV below the lowest p level, that of Te (5.48 eV in the larger basis). Second, the Te p level lies below both cation p levels. The nearer one belongs to Sb, and the lower bound on the gap, computed from the unrounded levels, is 1.12 eV.

For hopping between nearest neighbours, take round values of 2.0 eV for p orbitals pointing along the bond and −0.5 eV for parallel p orbitals perpendicular to it. Diagonalization gives 3·80 = 240 states in the lower group and 3·64 = 192 in the upper one. The 480 electrons fill the lower group. The gap is 1.29 eV, somewhat above the bound, as it should be. Its exact size depends on the cell and on the wavevectors sampled. At one wavevector, six other random arrangements gave 1.28 to 1.37 eV, and one larger cell of 360 sites gave 1.59 eV. In another arrangement of 360 sites the gap fell from 1.48 to about 1.3 eV when four wavevectors were used instead of one. The predicted state count was also tested for GeTe, Ge5Sb2Te8 and GeSb2Te4, with two random arrangements for each of the two alloys containing Sb, and it held in each case.

Two changes show what happens when the vacancy fraction is wrong. First fill all vacancies, keeping Ge and Sb in equal numbers. The average cation then supplies 2.5 p electrons, and there are 4 + 2.5 = 6.5 per Te. The lower group still holds six per Te, so 0.5·80 = 40 electrons must go above the gap. In this model the vacancy-free crystal therefore has a partly filled upper group. The ideal alloy has fewer cations, and these extra electrons are absent.

Next remove one further Ge atom from the ideal cell. It takes away four valence electrons, but two of them belonged to its own s shell, which disappears with it. The p count falls by two. The number of Te atoms, and hence of lower states, is unchanged, so two holes are left. The diagonalized cell shows the same number. The vacancies required by the composition produce no holes, while each extra Ge vacancy produces two.

This gives the estimate for the film. A rough hole density of 10²⁰ cm⁻³ corresponds to

10²⁰/(1.85 × 10²²) = 0.0054 hole per Te,

and the p count is 5.9946 instead of 6. If all these holes come from extra Ge vacancies and none are trapped or compensated, the extra vacancies number 0.0054/2 = 0.0027 per Te. Since there is one cation site per Te, they occupy 0.27 % of the cation sites, against 20 % for the vacancies required by the composition. A small departure in stoichiometry is enough to set the carrier density.

**How far the simple model can be trusted**

The nearest-neighbour model leaves out the mixing of s and p orbitals and the hopping between second neighbours. Both were added to the same cell, with round values of −1.0 eV for s–s hopping, 1.2 eV for s–p hopping and 0.3 eV for second-neighbour hopping between p orbitals along the line joining them. The bound no longer applies, so the gap has to be looked at directly.

Counting one s state for each of the 144 atoms and the 240 lower p states of the simple model, 384 states must be filled. They hold 768 electrons, which equals the valence total 32·4 + 32·5 + 80·6. The 80 lowest states, as many as there are Te atoms, still form a separate group. Above them s and p levels overlap in energy and mix, so the filled states as a whole no longer split into an s group of 144 states and a p group of 240. Between the highest filled and the lowest empty level there remains a separation of 0.63 eV, while neighbouring levels in that region are on average 0.023 eV apart. At the one wavevector used here the gap is therefore distinct, but about half as large as before. Six other arrangements gave 0.62 to 0.74 eV, and one larger cell gave 0.81 eV. More wavevectors lower these values. With eight of them, the separation in the cell described here fell to 0.37 eV, where it stayed with 32, and three other arrangements gave 0.40 to 0.47 eV. As an estimate of the model's own gap, 0.63 eV is thus too large by about 0.26 eV for this cell. The two effects do not simply add. In the same cell at one wavevector, the s orbitals alone leave a separation of only 0.04 eV and the second-neighbour hopping alone leaves 0.39 eV, both less than the 0.63 eV found with the two together. They partly offset each other, so the size of this gap depends strongly on the round hopping values chosen.

The s orbitals now contain 1.93 electrons per atom instead of 2. The p orbitals, on Te and cations together, then contain 768 − 1.93·144 ≈ 490 electrons, about 6.1 per Te. The six in the formal count is thus what remains of the electrons in filled states after two per atom have been assigned to s shells. The population of p orbitals differs slightly once s and p mix.

At 85 °C, a temperature at which a memory may have to work, the thermal energy is 0.031 eV. In the ideal neutral cell the number of electrons excited across the gap is 2.1 × 10⁻¹⁰ per Te in the simple model and 1.4 × 10⁻⁶ in the extended one. The smaller gap is the main reason for this rise of nearly four orders of magnitude, although the two models also differ in how many levels lie near the edges of the gap. These values use one wavevector. The extended model gives 3.0 × 10⁻⁵ per Te with eight wavevectors and 1.7 × 10⁻⁵ with 32. Both values are still more than a hundred times smaller than the 0.0054 hole per Te of the film, so in these models the film's holes must be ascribed to its defects, not to thermal excitation.

In real memory cells, the rocksalt form of Ge2Sb2Te5 is the metastable crystalline phase reached by rapid crystallization. The lattice constant and the hole density used here are rough typical values for it, and its measured gap is roughly 0.5 eV. The simple model's 1.29 eV is well above that. The extended model gives 0.63 eV at one wavevector and 0.37 eV with eight. These values are nearer, but this is no proof of accuracy: the hoppings are round numbers, the cell is finite, and spin–orbit coupling, displacements of atoms from their ideal sites and charge transfer between atoms are left out. Real films also depart from ideal stoichiometry. If the holes come only from extra Ge vacancies and none are trapped or compensated, the hole density used here moves the count from 6 to 5.9946. The end members also need a caution. GeTe at room temperature is a distorted rocksalt crystal, and stable Sb2Te3 is layered, so a vacancy fraction of 1/3 describes a hypothetical rocksalt form of that compound. Six p electrons per Te holds for its chemical formula in either structure.

The main values used above are collected in the numerical output below.

Computed values

```
Compositions checked by explicit count: 168
Ge atom, LDA: s level -11.44 eV, p level -3.92 eV, p electrons 2
Sb atom, LDA: s level -13.16 eV, p level -4.97 eV, p electrons 3
Te atom, LDA: s level -15.45 eV, p level -6.10 eV, p electrons 4
Lower bound on gap, cation minus Te p level: 1.12 eV
Example Ge2Sb2Te5: m = 2  n = 1
Vacancy fraction of cation sites: 1/5
Cell: lattice sites 160  Ge 32  Sb 32  Te 80  vacancies 16
p electrons in cell: 480
p electrons per Te: 6.0
p electrons per lattice site: 3.0
p electrons per atom: 3.333
p states in lower group: 240  upper group: 192
Hoppings: pp sigma 2.0 eV, pp pi -0.5 eV
Gap of nearest-neighbour p model: 1.29 eV
Vacancies all filled: p electrons per Te 6.5
Vacancies all filled: electrons above gap in cell 40
One further Ge removed: holes in cell 2
Extended model: ss -1.0 eV, sp 1.2 eV, second-neighbour pp sigma 0.3 eV
Extended model: filled spatial states 384
Extended model: spacing at filling level 0.634 eV
Extended model: mean spacing of nearby levels 0.023 eV
Extended model: s electrons per atom 1.93
Temperature 358.15 K, thermal energy 0.0309 eV
Thermally excited electrons per Te, p model: 2.1e-10
Thermally excited electrons per Te, extended: 1.4e-06
Rough lattice constant: 0.60 nm
Rough hole density: 1e+20 cm^-3
Te density: 1.85e+22 cm^-3
Holes per Te: 0.0054
p electrons per Te with these holes: 5.9946
Extra Ge vacancies, share of cation sites: 0.27 %
```
